# Flattening of the write error rate by a spread of the threshold current

**Problem.** A magnetic tunnel junction is written by a spin-transfer pulse of reduced length $\tau$ and reduced current $i=I/I_c$, where $I_c$ is the threshold current. The ratio $i$ varies between cells, or between writes, as a Gaussian of mean $m>1$ and standard deviation $s$. Find the mean write error rate (WER) as a function of $\tau$, the pulse length at which its fall flattens, and its limit for long pulses. Evaluate the results for an array with $m$ = 2 and $s$ = 0.1.

## 1. Premises and conventions

**P1. Macrospin.** The free layer is a single moment of fixed size with direction $\mathbf n$. Its polar angle $\theta$ is measured from the easy direction $\mathbf k$ near which it starts. Its anisotropy energy is $E_b\sin^2\theta$, and $\Delta=E_b/k_BT$. It obeys the Gilbert equation with a spin-transfer torque whose polariser lies along the easy axis:

$$\frac{d\mathbf n}{dt}=-\gamma B_K\cos\theta\;\mathbf n\times\mathbf k+\alpha\,\mathbf n\times\frac{d\mathbf n}{dt}+\gamma B_J\,\mathbf n\times(\mathbf n\times\mathbf k).\tag{1}$$

Here $\gamma>0$ is the magnitude of the gyromagnetic ratio, $\alpha$ the damping constant and $B_K$ the anisotropy field. The torque amplitude $B_J$ is proportional to the current $I$, independent of $\theta$, and positive for the writing polarity.

**P2. Thermal start, deterministic pulse.** Before the pulse the moment has the Boltzmann distribution in the well around $\theta=0$, with $\Delta\gg1$. The pulse is rectangular, and no thermal field acts during it.

**P3. Small-angle model.** The equation of motion and the Boltzmann weight are replaced by their leading terms in $\theta$, taken on $0\le\theta<\infty$. A write fails if the angle so calculated is below a fixed angle $\theta_c$ at the end of the pulse. We set $A=\Delta\theta_c^2$ and $L=\ln A$, and require $A>1$.

**P4. Spread.** A *case* is one cell in one write. The ratio $i$ is constant during a pulse, independent of the initial angle, and Gaussian over the cases. The quantities $\Delta$, $\theta_c$, $\alpha$ and $\gamma B_K$ are the same in all cases, so the spread comes from the torque per unit current or from the current itself.

**P5. Small width.** With

$$x=i-1,\qquad \mu=m-1>0,\qquad z=\frac{\mu}{s},$$

the width is small enough that $z^2>4L$.

The overdrive $x$ has the density $p(x)=s^{-1}\varphi\big((x-\mu)/s\big)$. The standard normal density and its upper tail are written

$$\varphi(u)=\frac{e^{-u^2/2}}{\sqrt{2\pi}},\qquad Q(u)=\int_u^\infty\varphi(u')\,du'=\frac12\operatorname{erfc}\frac{u}{\sqrt2}.$$

By the symmetry of $\varphi$, the probability that $x$ lies below a value $x'$ is $Q\big((\mu-x')/s\big)$. Cases with $x<0$ are called subcritical.

## 2. The error rate of one case

**Equation for the angle.** Let $\psi$ be the azimuth of $\mathbf n$, and let $\mathbf e_\theta$ and $\mathbf e_\psi$ be the spherical unit vectors. Then

$$\dot{\mathbf n}=\dot\theta\,\mathbf e_\theta+\dot\psi\sin\theta\,\mathbf e_\psi,\qquad \mathbf n\times\mathbf k=-\sin\theta\,\mathbf e_\psi,\qquad \mathbf n\times(\mathbf n\times\mathbf k)=\sin\theta\,\mathbf e_\theta .$$

With $\mathbf n\times\mathbf e_\theta=\mathbf e_\psi$ and $\mathbf n\times\mathbf e_\psi=-\mathbf e_\theta$, the two components of (1) are

$$\dot\theta=-\alpha\dot\psi\sin\theta+\gamma B_J\sin\theta,\qquad \dot\psi\sin\theta=\gamma B_K\cos\theta\sin\theta+\alpha\dot\theta .$$

Inserting the second into the first gives $(1+\alpha^2)\dot\theta=\gamma(B_J-\alpha B_K\cos\theta)\sin\theta$. Define

$$i=\frac{B_J}{\alpha B_K}=\frac{I}{I_c},\qquad \tau=\frac{t}{t_D},\qquad t_D=\frac{1+\alpha^2}{\alpha\gamma B_K}.$$

The equation becomes

$$\frac{d\theta}{d\tau}=(i-\cos\theta)\sin\theta .\tag{2}$$

Its leading term in $\theta$ is $d\theta/d\tau=x\theta$. The initial state therefore loses its stability at $i=1$, which identifies $I_c$ as the threshold current. By P3, an initial angle $\theta_0$ evolves into $\theta_0e^{x\tau}$.

**Probability of failure.** The Boltzmann weight $\sin\theta_0\exp(-\Delta\sin^2\theta_0)$ becomes, after normalisation, the density $2\Delta\theta_0\exp(-\Delta\theta_0^2)$. The write fails if $\theta_0<\theta_ce^{-x\tau}$. Integrating the density up to this angle gives the WER of one case:

$$W(x,\tau)=1-e^{-y},\qquad y=A\,e^{-2x\tau}.\tag{3}$$

Since $\partial y/\partial\tau=-2xy$, its logarithmic slope is

$$\frac{\partial\ln W}{\partial\tau}=-2x\,\frac{y}{e^y-1}.\tag{4}$$

For $x>0$ the variable $y$ tends to zero with growing $\tau$, so $W/y\to1$ and the slope tends to $-2(i-1)$. For $x<0$ the variable $y$ grows without bound and $W\to1$. The average has to include both kinds of case.

**Two bounds.** The function $1-e^{-y}$ is increasing, concave and less than 1. Concavity puts it below its tangent $y$ at the origin. On $0\le y\le1$ concavity also puts it above its chord $\kappa y$, where $\kappa=1-e^{-1}$. For $y\ge1$ it is at least $\kappa$, because it increases. Together,

$$\kappa\min(1,y)\le W\le\min(1,y).\tag{5}$$

## 3. The average of the exponential law

By P4 the probability that a write chosen at random fails is

$$\overline W(\tau)=\int_{-\infty}^{\infty}p(x)\,W(x,\tau)\,dx .\tag{6}$$

This expression is the same whether $x$ changes from cell to cell or from write to write.

We first average $y$ in place of $W$. Completing the square in the exponent of $p(x)\,y$ gives

$$-2x\tau-\frac{(x-\mu)^2}{2s^2}=-2\mu\tau+2s^2\tau^2-\frac{(x-x_s)^2}{2s^2},\qquad x_s=\mu-2s^2\tau .\tag{7}$$

The product $p(x)\,y$ is thus a Gaussian of the same width $s$, with its centre moved from $\mu$ down to $x_s$. Its integral over all $x$ is

$$G(\tau)=A\exp\!\left[-2\mu\tau+2s^2\tau^2\right].\tag{8}$$

Because $W\le y$ in every case,

$$\overline W(\tau)\le G(\tau)\quad\text{for all }\tau\ge0 .\tag{9}$$

Compared with the law $Ae^{-2\mu\tau}$ of an array without spread, $G$ carries the extra factor $\exp(2s^2\tau^2)$. Its logarithmic slope is

$$\frac{d\ln G}{d\tau}=-2\mu+4s^2\tau=-2x_s .\tag{10}$$

This is the slope of $\ln y$ for a single case with overdrive $x_s$. As the pulse lengthens, the main contribution to $G$ comes from ever more weakly driven cases, and the curve flattens. The slope vanishes when $x_s$ reaches zero, at

$$\tau_*=\frac{\mu}{2s^2},\qquad G(\tau_*)=A\,e^{-z^2/2}.\tag{11}$$

Beyond $\tau_*$ the function $G$ rises, and at $2\tau_*$ it is back at $A>1$. The centre $x_s$ then lies among the subcritical cases, where $y$ exceeds 1 and is no probability. The range in which $G$ describes $\overline W$ must therefore be found from a calculation that respects $W\le1$.

## 4. The range of the Gaussian-corrected law

Let $U(\tau)$ be the average of $\min(1,y)$. Averaging (5) gives

$$\kappa\,U\le\overline W\le U .\tag{12}$$

For $\tau>0$ the variable $y$ equals 1 at the overdrive

$$x_0=\frac{L}{2\tau}.$$

Cases below $x_0$ contribute their whole probability to $U$. Cases above $x_0$ contribute $p(x)\,y$, which by (7) is $G$ times a normalised Gaussian centred on $x_s$. Hence

$$U(\tau)=Q\!\left(\frac{\mu-x_0}{s}\right)+G(\tau)\,Q\!\left(\frac{x_0-x_s}{s}\right).\tag{13}$$

Equations (12) and (13) fix the mean WER to within the factor $\kappa$ at every pulse length.

Suppose that $x_s\ge x_0$. The argument of the last $Q$ in (13) is then zero or negative, so this $Q$ is at least $1/2$ and $U\ge G/2$. Multiplied by $2\tau$, the condition $x_s\ge x_0$ reads

$$4s^2\tau^2-2\mu\tau+L\le0 .$$

By P5 the quadratic has two real roots,

$$\tau_\pm=\frac{\tau_*}{2}\left(1\pm\sqrt{1-\frac{4L}{z^2}}\right),\tag{14}$$

and the condition holds between them. Combining $U\ge G/2$ with (9) and (12) gives

$$\frac{\kappa}{2}\,G(\tau)\le\overline W(\tau)\le G(\tau)\qquad\text{for }\tau_-\le\tau\le\tau_+ .\tag{15}$$

In this window the mean WER follows (8) to within a factor between $\kappa/2$ = 0.316 and 1.

To locate the ends of the window, multiply and divide $\tau_-$ by $1+\sqrt{1-4L/z^2}$, and use the sum of the roots:

$$\tau_-=\frac{L}{\mu\left(1+\sqrt{1-4L/z^2}\right)}\le\frac{L}{\mu},\qquad \tau_+=\tau_*-\tau_- .$$

The upper end thus falls short of $\tau_*$ by a fraction of at most $2L/z^2$. This fraction tends to zero as $s\to0$ at fixed $\mu$ and $A$.

## 5. The floor

**The limit.** As $\tau\to\infty$, equation (3) gives $W\to0$ for $x>0$ and $W\to1$ for $x<0$. The single point $x=0$ has probability zero. The integrand of (6) is bounded by the integrable function $p(x)$, so the dominated convergence theorem allows the limit to be taken under the integral:

$$W_\infty=\lim_{\tau\to\infty}\overline W=\int_{-\infty}^0p(x)\,dx=Q(z).\tag{16}$$

The limit is the fraction of subcritical cases, and it does not depend on $\Delta$ or $\theta_c$.

At any finite $\tau$ a subcritical case has $y\ge A$, and so $W\ge1-e^{-A}$. These cases alone give

$$\overline W(\tau)\ge\left(1-e^{-A}\right)Q(z)\quad\text{for all }\tau\ge0 .\tag{17}$$

No choice of pulse length takes the mean WER below this value.

**Its size.** Since $\varphi'(u)=-u\varphi(u)$, an integration by parts yields

$$Q(z)=\frac{\varphi(z)}{z}-\int_z^\infty\frac{\varphi(u)}{u^2}\,du .$$

The last integral lies between 0 and $Q(z)/z^2$. Solving the two resulting inequalities for $Q(z)$ gives

$$\frac{z^2}{1+z^2}\,\frac{e^{-z^2/2}}{z\sqrt{2\pi}}<Q(z)<\frac{e^{-z^2/2}}{z\sqrt{2\pi}} .\tag{18}$$

The floor has the same exponential factor as the minimum (11) of $G$. Their prefactors differ: $G(\tau_*)/W_\infty$ lies between $Az\sqrt{2\pi}$ and $1+z^{-2}$ times this value.

**All pulses longer than $\tau_*$.** For $x\le0$ the function $\min(1,y)$ equals 1 at every $\tau$, because $A>1$. For $x>0$ it does not increase with $\tau$. Its average $U$ therefore does not increase either, and for $\tau\ge\tau_*$ we have $\overline W\le U(\tau)\le U(\tau_*)\le G(\tau_*)$. With (11), (17) and (18),

$$\frac{(1-e^{-A})\,z}{(1+z^2)\sqrt{2\pi}}\;e^{-z^2/2}\le\overline W(\tau)\le A\,e^{-z^2/2}\qquad\text{for }\tau\ge\tau_* .\tag{19}$$

Beyond $\tau_*$ the mean WER is thus of order $e^{-z^2/2}$, in the sense that a longer pulse changes the prefactor within the bounds (19) and leaves this exponential factor in place.

**The approach to the floor.** The variable $\varepsilon=\Delta\theta_0^2$ has the density $e^{-\varepsilon}$ on $\varepsilon>0$. A write fails if $\varepsilon<Ae^{-2x\tau}$, that is, if $x<\ln(A/\varepsilon)/(2\tau)$. By P4, $x$ and $\varepsilon$ are independent, so we may average over $x$ first:

$$\overline W(\tau)=\int_0^\infty e^{-\varepsilon}\,Q\!\left(z-\frac{\ln(A/\varepsilon)}{2s\tau}\right)d\varepsilon .\tag{20}$$

Taylor's theorem gives $Q(z-\delta)=Q(z)+\varphi(z)\,\delta+O(\delta^2)$. The remainder is bounded by a constant times $\delta^2$ for all $\delta$, because $Q''$ is bounded. The integral of $e^{-\varepsilon}\ln^2(A/\varepsilon)$ is finite, so the averaged remainder is of order $\tau^{-2}$. With $\int_0^\infty e^{-\varepsilon}\ln\varepsilon\,d\varepsilon=-C_E$, where $C_E$ is Euler's constant, we obtain

$$\frac{\overline W(\tau)}{W_\infty}=1+\frac{\tau_f}{\tau}+O(\tau^{-2}),\qquad \tau_f=\frac{\varphi(z)}{Q(z)}\,\frac{L+C_E}{2s}.\tag{21}$$

By (18), $\varphi(z)/Q(z)$ lies between $z$ and $z+1/z$. Since $z/(2s)=\tau_*$, the scale $\tau_f$ lies between $(L+C_E)\,\tau_*$ and $1+z^{-2}$ times this value. The floor is approached from above, as $1/\tau$.

## 6. Result

Under P1 to P5, the mean write error rate follows

$$\boxed{\;\overline W(\tau)\sim A\exp\!\left[-2(m-1)\tau+2s^2\tau^2\right]\;}$$

to within the constant factor given in (15), from $\tau_-$ up to $\tau_+=\tau_*-\tau_-$, where

$$\boxed{\;\tau_*=\frac{m-1}{2s^2}\;}$$

For longer pulses it levels off towards the fraction of subcritical cases,

$$\boxed{\;W_\infty=Q\!\left(\frac{m-1}{s}\right)\simeq\frac{s}{(m-1)\sqrt{2\pi}}\exp\!\left[-\frac{(m-1)^2}{2s^2}\right]\;}$$

where the accuracy of the last form is given by (18).

The two ranges join in a single curve when the width is small. Put $\tau=\xi\tau_*$, so that (8) reads $\ln G=L-\tfrac12z^2(2\xi-\xi^2)$. Let $s\to0$ at fixed $\mu$, $A$ and $\xi$. Any $\xi$ between 0 and 1 then falls inside the window (15), and any $\xi\ge1$ is covered by (19). The logarithms of all prefactors in these bounds grow no faster than $\ln z$, so

$$\lim_{s\to0}\frac{\ln\overline W}{z^2/2}=\begin{cases}-(2\xi-\xi^2),&0<\xi\le1,\\[2pt]-1,&\xi\ge1 .\end{cases}\tag{22}$$

The parabola meets the horizontal line at $\xi=1$ with the same value and the same slope.

The floor rests on two features of the model. By P4 the Gaussian extends down to $i=1$ and below. By P2 and P3 a subcritical case has no route over the barrier during the pulse.

## 7. Two consequences

**Pulse length for a target.** Let the target error rate be $W_t<1$, and set $\Lambda=\ln(A/W_t)$. Without spread, the exponential law $Ae^{-2\mu\tau}$ reaches the target at $\tau_0=\Lambda/(2\mu)$. With spread, the condition $G=W_t$ reads $2s^2\tau^2-2\mu\tau+\Lambda=0$. For $2\Lambda\le z^2$ its smaller root is

$$\tau_t=\tau_*\left(1-\sqrt{1-\frac{2\Lambda}{z^2}}\right)=\frac{2\tau_0}{1+\sqrt{1-2\Lambda/z^2}} .\tag{23}$$

By (9) a pulse of this length meets the target. It is longer than $\tau_0$ by a factor between 1 and 2. A target below the bound (17) is met by no pulse length and requires a larger ratio $(m-1)/s$.

**Repeated attempts.** Suppose that a failed write is detected and repeated, up to $N$ attempts in all, and that each attempt starts from a fresh thermal angle in the original well. If $i$ is drawn anew and independently for each attempt, all attempts fail with probability $\overline W^{\,N}$, whose long-pulse limit is $Q(z)^N$. If $i$ is fixed for each cell, the probability is the average of $W^N$. The function $W^N$ has the same pointwise limit as $W$, so the argument for (16) gives $Q(z)$ again. Repetition lowers the floor that comes from variation between writes, and it leaves the floor that comes from variation between cells unchanged.

## 8. Numerical illustration

Take the array with $m$ = 2 and $s$ = 0.1. For the model cell we assume a thermal stability $\Delta$ = 60 and a criterion angle $\theta_c=\pi/2$. The values that involve these two parameters are results of this model.

The constants are $A$ = 148, $L$ = 5.00 and $z$ = 10. Premise P5 holds, since $z^2$ = 100 exceeds $4L$ = 20.0. Equations (11) and (14) give

- $\tau_*$ = 50,
- $\tau_-$ = 2.64 and $\tau_+$ = 47.4.

The exponential factor of the floor is $e^{-z^2/2}$ = 1.93 × 10⁻²². The floor itself, from (16), is $W_\infty$ = 7.62 × 10⁻²⁴, and the bounds (18) enclose it between 7.618 × 10⁻²⁴ and 7.695 × 10⁻²⁴. The minimum of $G$ is 2.86 × 10⁻²⁰, which is 3750 times the floor.

In the table, the array without spread is calculated from (3) at $x=\mu$, the function $G$ from (8), the bound $U$ from (13), and the mean WER by numerical integration of (20).

| $\tau$ | $W$ without spread | $G$ | $U$ | $\overline W$ | $\overline W/G$ |
|---|---|---|---|---|---|
| 5 | 0.00670 | 0.0111 | 0.0111 | 0.0109 | 0.985 |
| 10 | 3.05 × 10⁻⁷ | 2.25 × 10⁻⁶ | 2.25 × 10⁻⁶ | 2.25 × 10⁻⁶ | 1.00 |
| 20 | 6.29 × 10⁻¹⁶ | 1.87 × 10⁻¹² | 1.87 × 10⁻¹² | 1.87 × 10⁻¹² | 1.00 |
| 30 | 1.30 × 10⁻²⁴ | 8.51 × 10⁻¹⁷ | 8.51 × 10⁻¹⁷ | 8.50 × 10⁻¹⁷ | 0.999 |
| 40 | 2.67 × 10⁻³³ | 2.11 × 10⁻¹⁹ | 1.97 × 10⁻¹⁹ | 1.94 × 10⁻¹⁹ | 0.919 |
| 50 | 5.51 × 10⁻⁴² | 2.86 × 10⁻²⁰ | 9.86 × 10⁻²¹ | 9.30 × 10⁻²¹ | 0.326 |
| 100 | 2.05 × 10⁻⁸⁵ | 148 | 1.80 × 10⁻²² | 1.59 × 10⁻²² | 1.08 × 10⁻²⁴ |

**Inside the window.** The first five rows lie between $\tau_-$ and $\tau_+$ and satisfy (15). At $\tau$ = 20 the shifted Gaussian is centred on $i=1+x_s$ = 1.60. The slope (10) is there −1.20, against −2 without spread, and the spread has raised the error rate by a factor of 2980.

**At and beyond the crossover.** The sixth row is $\tau=\tau_*$. The mean WER is still 1220 times the floor, so subcritical cases cause at most 0.082 % of the failures, and the rest come from cases above threshold. Doubling the pulse to $2\tau_*$ lowers the mean WER by a factor of 58.4, whereas without spread it lowers the error rate by a factor of 2.69 × 10⁴³. The scale of the final approach is $\tau_f$ = 281. At $\tau$ = 1000, the integral (20) gives $\overline W/W_\infty$ = 1.33, and the first two terms of (21) give 1.28.

**Meeting a target.** For $W_t$ = 10⁻⁹ we have $\Lambda$ = 25.7, which is less than $z^2/2$. An array without spread needs $\tau_0$ = 12.9. At that pulse length the array with spread has a mean WER of 2.73 × 10⁻⁸, which is 27.3 times the target. Equation (23) gives the sufficient length $\tau_t$ = 15.2, a pulse longer by 18 %.